# How Getter Strength Sets the Speed and Depth of Gettering: test program

```python
# Result under test: an impurity diffuses in a wafer (thickness L, diffusivity D)
# with a sealed front face and a well-mixed, initially empty getter at the back
# (thickness d, partition coefficient K). With beta = K d / L, tau = D t / L^2:
#   modes exp(-z^2 tau) obey tan z = -beta z;
#   unfinished uptake = sum 2 beta (1+beta)/(1+beta+beta^2 z^2) exp(-z^2 tau);
#   mean lag = (L^2 / 3D) beta/(1+beta).
# A weaker getter (smaller beta) nears its own equilibrium sooner, but a stronger
# getter has removed more impurity at every time.
# The independent road is a chain of finite-volume cells built from conservation.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def mode_roots(beta, count=200):
    """Positive roots of tan z = -beta z, one per interval."""
    def condition(z):
        return np.sin(z) + beta * z * np.cos(z)
    return np.array([brentq(condition, (n - 0.5) * np.pi, n * np.pi, xtol=1e-13)
                     for n in range(1, count + 1)])


def mode_weights(beta, z):
    return 2 * beta * (1 + beta) / (1 + beta + (beta * z) ** 2)


def unfinished(beta, tau, z):
    """Fraction of the final uptake that is still to come, from the series."""
    return np.sum(mode_weights(beta, z) * np.exp(-z**2 * tau))


def cell_chain(beta, mixing_ratio=0.0, interface_resistance=0.0,
               wafer_cells=400, getter_cells=1):
    """Decay rates and wafer-content amplitudes of the discretized system.

    mixing_ratio = (d^2/Dg)/(L^2/D); interface_resistance = D/(h L).
    The first entry returned is the equilibrium (zero-rate) mode.
    """
    width = 1.0 / wafer_cells
    capacity = np.concatenate([np.full(wafer_cells, width),
                               np.full(getter_cells, beta / getter_cells)])
    getter_step = mixing_ratio / beta / getter_cells
    resistance = np.concatenate([
        np.full(wafer_cells - 1, width),
        [width / 2 + interface_resistance + getter_step / 2],
        np.full(getter_cells - 1, getter_step)])
    link = 1.0 / resistance
    diagonal = np.zeros(len(capacity))
    diagonal[:-1] += link
    diagonal[1:] += link
    matrix = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    root_capacity = np.sqrt(capacity)
    matrix /= np.outer(root_capacity, root_capacity)
    rates, vectors = np.linalg.eigh(matrix)
    overlap = vectors[:wafer_cells].T @ root_capacity[:wafer_cells]
    return rates, overlap**2


def chain_unfinished(chain, tau):
    rates, amplitude = chain
    return np.sum(amplitude[1:] * np.exp(-rates[1:] * tau)) / np.sum(amplitude[1:])


def chain_removed(chain, tau):
    rates, amplitude = chain
    return np.sum(amplitude[1:] * (1 - np.exp(-rates[1:] * tau)))


def chain_lag(chain):
    rates, amplitude = chain
    return np.sum(amplitude[1:] / rates[1:]) / np.sum(amplitude[1:])


# Modes, equilibrium, full transient and mean lag against the cell chain
test_betas = [0.05, 0.5, 5.0, 50.0]
chains = {}
roots = {}
for beta in test_betas:
    chains[beta] = cell_chain(beta)
    roots[beta] = mode_roots(beta)
    rates, amplitude = chains[beta]
    assert np.allclose(rates[1:4], roots[beta][:3]**2, rtol=5e-4)
    assert abs(amplitude[0] - 1 / (1 + beta)) < 1e-6
    for tau in (0.02, 0.1, 0.4):
        difference = chain_unfinished(chains[beta], tau) - unfinished(
            beta, tau, roots[beta])
        assert abs(difference) < 1e-3  # spatial discretization error
    assert np.isclose(chain_lag(chains[beta]), beta / (3 * (1 + beta)), rtol=2e-3)

# Both orderings in time, from the cell chain alone
for tau in np.logspace(-3, 0, 25):
    left = [chain_unfinished(chains[b], tau) for b in test_betas]
    removed = [chain_removed(chains[b], tau) for b in test_betas]
    assert np.all(np.diff(left) > 0)
    assert np.all(np.diff(removed) > 0)

# Limits of the slowest root
assert abs(mode_roots(1e-3, 1)[0] - np.pi * (1 - 1e-3)) < 1e-5
assert abs(mode_roots(1e3, 1)[0] - (np.pi / 2 + 2 / (np.pi * 1e3))) < 1e-5

# Pole expansion of sqrt(s) coth(sqrt(s)) at complex s
s_value = 2.0 + 3.0j
q_value = np.sqrt(s_value)
index = np.arange(1, 200001)
expansion = 1 + np.sum(2 * s_value / (s_value + (index * np.pi)**2))
assert abs(expansion - q_value / np.tanh(q_value)) < 1e-5  # truncated tail

# Mean lag with getter diffusion and interface resistance; reversal of ordering
lags = {}
for ratio in (0.2, 3.0):
    for beta in (0.5, 5.0):
        for barrier in (0.0, 0.4):
            numeric = chain_lag(cell_chain(beta, ratio, barrier, getter_cells=60))
            formula = (beta / 3 + ratio / 3 + beta * barrier) / (1 + beta)
            assert np.isclose(numeric, formula, rtol=2e-3)
            lags[ratio, beta, barrier] = numeric
assert lags[0.2, 0.5, 0.0] < lags[0.2, 5.0, 0.0]
assert lags[3.0, 0.5, 0.0] > lags[3.0, 5.0, 0.0]
assert lags[3.0, 0.5, 0.4] > lags[3.0, 5.0, 0.4]

# Worked example: iron in silicon, rough typical inputs
celsius = 800.0
temperature = celsius + const.zero_Celsius
thickness = 200e-4          # cm
getter_thickness = 1e-4     # cm
diffusivity = 7e-7          # cm2/s
start_iron = 1e12           # cm-3
solubility = 3e12           # cm-3
activation = 0.67           # eV
carrier_density = 2e18      # cm-3, intrinsic at the anneal temperature
permittivity = 11.7         # relative
cooling_rate = 10.0         # K/s
slow_cooling_rate = 5.0 / 60  # K/s
jump_length = 0.5e-7        # cm
target_iron = 8e11          # cm-3
diffusion_time = thickness**2 / diffusivity

print(f"Temperature: {celsius:.0f} C")
print(f"Wafer thickness L: {thickness * 1e4:.0f} um")
print(f"Getter thickness d: {getter_thickness * 1e4:.1f} um")
print(f"Iron diffusivity D: {diffusivity:.1e} cm2/s")
print(f"Initial iron: {start_iron:.1e} cm-3")
print(f"Target iron: {target_iron:.1e} cm-3")
print(f"Diffusion time L^2/D: {diffusion_time:.1f} s")

decay_times, mean_lags, times_90, target_times = [], [], [], []
for partition in (100.0, 1000.0, 10000.0):
    beta = partition * getter_thickness / thickness
    z = mode_roots(beta)
    chain = cell_chain(beta)
    uptake = beta / (1 + beta)
    decay = diffusion_time / z[0]**2
    lag = diffusion_time / 3 * uptake
    tau_90 = brentq(lambda t: unfinished(beta, t, z) - 0.1, 1e-4, 10)
    needed = (1 - target_iron / start_iron) / uptake
    tau_target = brentq(lambda t: unfinished(beta, t, z) - 1 + needed, 1e-4, 10)
    assert abs(chain_unfinished(chain, tau_90) - 0.1) < 1e-3
    assert abs(chain_removed(chain, tau_target) - 0.2) < 1e-3
    final_iron = start_iron / (1 + beta)
    tau_60 = 60 / diffusion_time
    iron_60 = start_iron * (1 - uptake * (1 - unfinished(beta, tau_60, z)))
    decay_times.append(decay)
    mean_lags.append(lag)
    times_90.append(tau_90 * diffusion_time)
    target_times.append(tau_target * diffusion_time)
    print(f"K = {partition:.0f}: beta = {beta:.1f}, z1 = {z[0]:.4f}")
    print(f"  slowest-mode weight: {mode_weights(beta, z[0]):.3f}")
    print(f"  slowest decay time: {decay:.1f} s")
    print(f"  mean lag: {lag:.1f} s = {lag / 60:.2f} min")
    print(f"  time to 90% of own uptake: {times_90[-1]:.1f} s")
    print(f"  final wafer iron: {final_iron:.3e} cm-3")
    print(f"  final getter iron: {partition * final_iron:.3e} cm-3")
    print(f"  mean wafer iron at 60 s: {iron_60:.3e} cm-3")
    print(f"  time to target iron: {target_times[-1]:.1f} s")
assert np.all(np.diff(decay_times) > 0) and np.all(np.diff(mean_lags) > 0)
assert np.all(np.diff(times_90) > 0) and np.all(np.diff(target_times) < 0)
print(f"Decay-time ratio, strongest/weakest: {decay_times[-1] / decay_times[0]:.2f}")
print(f"Mean-lag ratio, strongest/weakest: {mean_lags[-1] / mean_lags[0]:.2f}")

# Sizes of neglected effects
boltzmann_ev = const.k / const.e
cooling_kelvin = quad(lambda t: np.exp(
    -activation / boltzmann_ev * (1 / t - 1 / temperature)), 300, temperature)[0]
fast_equivalent = cooling_kelvin / cooling_rate
slow_equivalent = cooling_kelvin / slow_cooling_rate
tau_cooling = fast_equivalent / diffusion_time
cooling_bound = 2 * np.sqrt(tau_cooling / np.pi)
assert abs(chain_removed(cell_chain(1e6), tau_cooling) - cooling_bound) < 1e-3
debye = np.sqrt(permittivity * const.epsilon_0 * const.k * temperature
                / (2 * const.e**2 * carrier_density * 1e6))
transfer_limit = 30 * diffusivity / thickness
transfer_jump = diffusivity / jump_length
print(f"Lag increase from trapping in getter: {100 * getter_thickness / thickness:.2f} %")
print(f"Interface h for 10% longer lag: {transfer_limit:.2e} cm/s")
print(f"Interface h for free jumps of {jump_length * 1e7:.1f} nm: {transfer_jump:.1f} cm/s")
print(f"Rough iron solubility: {solubility:.1e} cm-3")
print(f"Initial iron / solubility: {start_iron / solubility:.2f}")
print(f"Rough carrier density: {carrier_density:.1e} cm-3")
print(f"Debye length: {debye * 1e9:.1f} nm")
print(f"Activation energy of D: {activation:.2f} eV")
print(f"Cooling at {cooling_rate:.0f} K/s equals a hold of {fast_equivalent:.1f} s")
print(f"  upper bound on further iron removal: {100 * cooling_bound:.1f} %")
print(f"Cooling at {slow_cooling_rate * 60:.0f} K/min equals a hold of {slow_equivalent:.0f} s")
print("tests ok")
```

It prints:

```
Temperature: 800 C
Wafer thickness L: 200 um
Getter thickness d: 1.0 um
Iron diffusivity D: 7.0e-07 cm2/s
Initial iron: 1.0e+12 cm-3
Target iron: 8.0e+11 cm-3
Diffusion time L^2/D: 571.4 s
K = 100: beta = 0.5, z1 = 2.2889
  slowest-mode weight: 0.534
  slowest decay time: 109.1 s
  mean lag: 63.5 s = 1.06 min
  time to 90% of own uptake: 182.7 s
  final wafer iron: 6.667e+11 cm-3
  final getter iron: 6.667e+13 cm-3
  mean wafer iron at 60 s: 7.735e+11 cm-3
  time to target iron: 40.3 s
K = 1000: beta = 5.0, z1 = 1.6887
  slowest-mode weight: 0.776
  slowest decay time: 200.4 s
  mean lag: 158.7 s = 2.65 min
  time to 90% of own uptake: 410.7 s
  final wafer iron: 1.667e+11 cm-3
  final getter iron: 1.667e+14 cm-3
  mean wafer iron at 60 s: 6.544e+11 cm-3
  time to target iron: 19.1 s
K = 10000: beta = 50.0, z1 = 1.5834
  slowest-mode weight: 0.807
  slowest decay time: 227.9 s
  mean lag: 186.7 s = 3.11 min
  time to 90% of own uptake: 475.9 s
  final wafer iron: 1.961e+10 cm-3
  final getter iron: 1.961e+14 cm-3
  mean wafer iron at 60 s: 6.365e+11 cm-3
  time to target iron: 18.1 s
Decay-time ratio, strongest/weakest: 2.09
Mean-lag ratio, strongest/weakest: 2.94
Lag increase from trapping in getter: 0.50 %
Interface h for 10% longer lag: 1.05e-03 cm/s
Interface h for free jumps of 0.5 nm: 14.0 cm/s
Rough iron solubility: 3.0e+12 cm-3
Initial iron / solubility: 0.33
Rough carrier density: 2.0e+18 cm-3
Debye length: 3.9 nm
Activation energy of D: 0.67 eV
Cooling at 10 K/s equals a hold of 11.8 s
  upper bound on further iron removal: 16.2 %
Cooling at 5 K/min equals a hold of 1422 s
tests ok
```
